# Optimum Pump Power and Net Gain in a Silicon Brillouin Amplifier: a numerical check

```python
# RESULT UNDER TEST: local net gain of a weak Stokes signal in silicon,
#   g(P) = G*P - alpha - b*P - gamma*P**2      (P = local pump power),
# is largest at P* = (G-b)/(2 gamma) when G > b, and is positive for some P
# if and only if G > b + 2 sqrt(alpha gamma).
# G: Brillouin gain, alpha: linear loss, b: cross-two-photon loss of the signal,
# gamma: loss by free carriers that the pump makes by two-photon absorption.
# Pump is in the lowest lateral mode, signal in the next one (hard-wall modes).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

# ---- rough typical parameters, SI units ----
wavelength = 1550e-9
width, height = 1.5e-6, 0.22e-6
G = 500.0                  # 1/(W m)
alpha_db_cm = 0.2
beta_material = 7e-12      # m/W
sigma = 1.0e-21            # m^2, electron-hole pair absorption
lifetime = 2e-9            # s
diffusion = 1.8e-3         # m^2/s, ambipolar
index_per_carrier = 3e-27  # m^3, size of the negative index change
f_acoustic = 6e9           # Hz

DB_CM = 10 / np.log(10) / 100          # 1/m -> dB/cm
alpha = alpha_db_cm / DB_CM
area = width * height
photon = const.h * const.c / wavelength
Omega = 2 * np.pi * f_acoustic
mu = 2 * (2 * np.pi / wavelength) * index_per_carrier / sigma

# ---- derived formulas ----
beta = 1.5 * beta_material / area
b = 2 * beta_material / area
gamma = sigma * lifetime * beta / (2 * photon * area)
s = G - b


def optimum(slope, quad):
    return slope / (2 * quad), slope**2 / (4 * quad) - alpha


P_opt, g_opt = optimum(s, gamma)
root = np.sqrt(s**2 - 4 * alpha * gamma)
P_low, P_high = (s - root) / (2 * gamma), (s + root) / (2 * gamma)
G_threshold = b + 2 * np.sqrt(alpha * gamma)
tau_max = s**2 * photon * area / (2 * alpha * sigma * beta)
rho1, rho3 = [1 / lifetime + diffusion * (m * np.pi / width)**2 for m in (1, 3)]
beat_ratio = ((1 + 1j * mu) * (2 / (rho1 + 1j * Omega)
              + 3 / (rho3 + 1j * Omega))).real / (3 * lifetime)

# ---- independent road: beating field on a grid, diffusing carriers ----
cells, samples = 120, 8
dx = width / cells
x = (np.arange(cells) + 0.5) * dx - width / 2
u_pump = np.cos(np.pi * x / width)
u_signal = np.sin(2 * np.pi * x / width)
cell_area = dx * height
u_pump /= np.sqrt(np.sum(u_pump**2) * cell_area)
u_signal /= np.sqrt(np.sum(u_signal**2) * cell_area)
phase = 2 * np.pi * np.arange(samples) / samples
lap = (np.diag(-2 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
       + np.diag(np.ones(cells - 1), -1))
lap[0, 0] = lap[-1, -1] = -1           # no carrier flow through side walls
lap /= dx**2
harmonics = np.rint(np.fft.fftfreq(samples) * samples)


def carrier_response(tau):
    return [np.linalg.inv((1 / tau + 1j * n * Omega) * np.eye(cells)
                          - diffusion * lap) for n in harmonics]


response = carrier_response(lifetime)


def field_losses(P, resp=response):
    """Signal losses (two-photon, mean carriers, beating carriers) and
    pump losses (two-photon, carriers), all in 1/m, from the full field."""
    a_p = np.sqrt(P)
    a_s = 1e-3 * a_p
    E = a_p * u_pump[:, None] + a_s * u_signal[:, None] * np.exp(1j * phase)
    intensity = np.abs(E)**2
    pairs = beta_material * intensity**2 / (2 * photon)
    pairs_h = np.fft.fft(pairs, axis=1)
    N_h = np.array([resp[n] @ pairs_h[:, n] for n in range(samples)]).T
    N = np.fft.ifft(N_h, axis=1).real
    N_mean = N.mean(axis=1, keepdims=True) * np.ones((1, samples))

    def signal_part(F):
        c = np.mean(F * E * np.exp(-1j * phase), axis=1)
        return (np.sum(u_signal * c) * cell_area / a_s).real

    def pump_part(F):
        c = np.mean(F * E, axis=1)
        return (np.sum(u_pump * c) * cell_area / a_p).real

    fc = sigma * (1 + 1j * mu)
    return (signal_part(beta_material * intensity), signal_part(fc * N_mean),
            signal_part(fc * (N - N_mean)),
            pump_part(beta_material * intensity), pump_part(fc * N))


for P in (0.05, 0.4):
    tpa, mean_fc, beat_fc, pump_tpa, pump_fc = field_losses(P)
    assert abs(tpa / (b * P) - 1) < 1e-4
    assert abs(mean_fc / (gamma * P**2) - 1) < 3e-3   # density nearly even
    assert abs(beat_fc / (beat_ratio * gamma * P**2) - 1) < 1e-2  # grid error
    assert abs(pump_tpa / (beta * P) - 1) < 1e-4
    assert abs(pump_fc / (gamma * P**2) - 1) < 3e-2   # pump sees dense middle


def field_gain(P, beating):
    tpa, mean_fc, beat_fc = field_losses(P)[:3]
    return G * P - alpha - tpa - mean_fc - (beat_fc if beating else 0.0)


def maximise(f, low, high):
    r = minimize_scalar(lambda p: -f(p), bounds=(low, high), method="bounded",
                        options={"xatol": 1e-7})
    return r.x, -r.fun


P_beat, g_beat = optimum(s, gamma * (1 + beat_ratio))
for beating, P_f, g_f in ((False, P_opt, g_opt), (True, P_beat, g_beat)):
    P_num, g_num = maximise(lambda p: field_gain(p, beating), 0.01, 1.5)
    assert abs(P_num / P_f - 1) < 5e-3 and abs(g_num / g_f - 1) < 5e-3
low_num = brentq(lambda p: field_gain(p, False), P_low / 3, P_opt)
high_num = brentq(lambda p: field_gain(p, False), P_opt, 3 * P_opt)
assert abs(low_num / P_low - 1) < 5e-3 and abs(high_num / P_high - 1) < 5e-3

# longest lifetime: field model gains just below it and loses just above it
for factor, sign in ((0.97, 1), (1.03, -1)):
    resp = carrier_response(factor * tau_max)

    def gain_tau(p):
        tpa, mean_fc = field_losses(p, resp)[:2]
        return G * p - alpha - tpa - mean_fc
    assert sign * maximise(gain_tau, 1e-3, 0.2)[1] > 0

# ---- positivity condition by brute-force scan, including G < b ----
rng = np.random.default_rng(4)
scan = np.geomspace(1e-4, 1e4, 20001)
outcomes, negative_slopes = [], 0
for _ in range(400):
    Gx, bx, ax, cx = 10 ** rng.uniform(-1, 1, 4)
    limit = bx + 2 * np.sqrt(ax * cx)
    if abs(Gx / limit - 1) < 0.01:
        continue                        # scan too coarse right at threshold
    found = bool(np.any(Gx * scan - ax - bx * scan - cx * scan**2 > 0))
    assert found == (Gx > limit)
    outcomes.append(found)
    negative_slopes += (Gx < bx) and ((Gx - bx)**2 > 4 * ax * cx)
assert any(outcomes) and not all(outcomes) and negative_slopes > 0


# ---- neglected effects ----
def device(P0, length, quad_signal=gamma):
    """ln(signal gain) and output pump power for launched pump P0."""
    def rhs(z, y):
        P = y[0]
        return [-(alpha + beta * P + gamma * P**2) * P,
                s * P - alpha - quad_signal * P**2]
    y = solve_ivp(rhs, (0, length), [P0, 0.0], rtol=1e-10, atol=1e-13).y
    return y[1, -1], y[0, -1]


P_short, _ = maximise(lambda p: device(p, 1e-5)[0] / 1e-5, 0.05, 1.0)
assert abs(P_short / P_opt - 1) < 1e-2
length = 0.02
lng_at_opt, P_out = device(P_opt, length)
P_launch, lng_best = maximise(lambda p: device(p, length)[0], 0.05, 3.0)
quad_beat = gamma * (1 + beat_ratio)
P_launch_b, lng_best_b = maximise(
    lambda p: device(p, length, quad_beat)[0], 0.05, 3.0)
dB = 10 / np.log(10)

excess = 0.14       # absorption grows roughly as N**1.14, matched at P*
P_super, g_super = maximise(
    lambda p: s * p - alpha - gamma * p**2 * (p / P_opt)**(2 * excess), 0.01, 2)
assert abs(P_super / P_opt - (1 + excess)**(-1 / (1 + 2 * excess))) < 1e-4

uneven = field_losses(P_opt)[1] / (gamma * P_opt**2) - 1
heat = (alpha + beta * P_opt + gamma * P_opt**2) * P_opt          # W/m
wing_length, wing_thickness, conductivity = 3e-6, 80e-9, 60.0
warming = heat * wing_length / (2 * conductivity * wing_thickness)
ppm_per_K, linewidth = 30.0, 12e6
shift = warming * ppm_per_K * 1e-6 * f_acoustic
G_drop = 1 - 1 / (1 + (2 * shift / linewidth)**2)
N_opt = lifetime * beta * P_opt**2 / (2 * photon * area)

# ---- printed numbers ----
print(f"Inputs: wavelength {wavelength*1e9:.0f} nm, core {width*1e6:.2f} x "
      f"{height*1e6:.2f} um, area {area*1e12:.3f} um^2")
print(f"Brillouin gain coefficient G = {G:.0f} 1/(W m)")
print(f"linear loss = {alpha_db_cm:.2f} dB/cm = {alpha:.3f} 1/m")
print(f"material two-photon coefficient = {beta_material*1e11:.2f} cm/GW")
print(f"carrier absorption cross-section = {sigma*1e4:.2e} cm^2")
print(f"carrier lifetime = {lifetime*1e9:.1f} ns")
print(f"photon energy = {photon/const.e:.4f} eV = {photon:.4e} J")
print(f"pump two-photon coefficient beta = {beta:.2f} 1/(W m)")
print(f"signal cross-two-photon coefficient b = {b:.2f} 1/(W m)")
print(f"free-carrier coefficient gamma = {gamma:.1f} 1/(W^2 m)")
print(f"slope s = G - b = {s:.2f} 1/(W m)")
print(f"OPTIMUM pump power P* = {P_opt*1e3:.1f} mW")
print(f"OPTIMUM net gain g* = {g_opt:.2f} 1/m = {g_opt*DB_CM:.3f} dB/cm")
print(f"at P*: s P* = {s*P_opt:.2f} 1/m, carrier loss = "
      f"{gamma*P_opt**2:.2f} 1/m")
print(f"carrier density at P* = {N_opt*1e-6:.2e} cm^-3")
for k in (0.5, 2.0):
    p = k * P_opt
    print(f"net gain at {k:.1f} P* = "
          f"{(s*p-alpha-gamma*p*p)*DB_CM:.3f} dB/cm")
print(f"gain window: {P_low*1e3:.2f} to {P_high*1e3:.1f} mW")
print(f"window from field model: {low_num*1e3:.2f} to {high_num*1e3:.1f} mW")
print(f"THRESHOLD G = {G_threshold:.1f} 1/(W m)")
print(f"pump power at that threshold = {np.sqrt(alpha/gamma)*1e3:.1f} mW")
print(f"longest lifetime allowing gain = {tau_max*1e9:.1f} ns")
print("--- neglected effects ---")
print(f"beating inputs: D = {diffusion*1e4:.0f} cm^2/s, |dn/dN| = "
      f"{index_per_carrier*1e6:.1e} cm^3, f = {f_acoustic/1e9:.1f} GHz")
print(f"mu = {mu:.2f}, rho1 = {rho1:.3e} 1/s, rho3 = {rho3:.3e} 1/s")
print(f"beating adds r = {beat_ratio:.3f} of gamma (dimensionless)")
print(f"with beating: P* = {P_beat*1e3:.1f} mW, g* = "
      f"{g_beat*DB_CM:.3f} dB/cm")
print(f"with beating: threshold G = "
      f"{b+2*np.sqrt(alpha*quad_beat):.1f} 1/(W m)")
print(f"with beating: longest-lifetime formula does not apply unchanged")
print(f"uneven carrier density changes signal loss by {uneven*100:.3f} %")
print(f"absorption as N^{1+excess:.2f}: P* = {P_super*1e3:.1f} mW, g* = "
      f"{g_super*DB_CM:.3f} dB/cm")
print(f"device length = {length*100:.1f} cm")
print(f"launch P*: pump out = {P_out*1e3:.1f} mW, signal gain = "
      f"{lng_at_opt*dB:.3f} dB")
print(f"constant P* would give {g_opt*length*dB:.3f} dB")
print(f"best launch = {P_launch*1e3:.0f} mW, signal gain = "
      f"{lng_best*dB:.3f} dB")
print(f"best launch with beating = {P_launch_b*1e3:.0f} mW, signal gain = "
      f"{lng_best_b*dB:.3f} dB")
print(f"heat inputs: wing {wing_length*1e6:.1f} um long, "
      f"{wing_thickness*1e9:.0f} nm thick, {conductivity:.0f} W/(m K)")
print(f"acoustic inputs: {ppm_per_K:.0f} ppm/K, linewidth "
      f"{linewidth/1e6:.0f} MHz")
print(f"heat at P* (upper estimate) = {heat:.2f} W/m, warming = "
      f"{warming:.2f} K")
print(f"acoustic shift = {shift/1e6:.2f} MHz, drop of G if not retuned = "
      f"{G_drop*100:.1f} %")
print("ALL CHECKS PASSED")
```

Output:

```
Inputs: wavelength 1550 nm, core 1.50 x 0.22 um, area 0.330 um^2
Brillouin gain coefficient G = 500 1/(W m)
linear loss = 0.20 dB/cm = 4.605 1/m
material two-photon coefficient = 0.70 cm/GW
carrier absorption cross-section = 1.00e-17 cm^2
carrier lifetime = 2.0 ns
photon energy = 0.7999 eV = 1.2816e-19 J
pump two-photon coefficient beta = 31.82 1/(W m)
signal cross-two-photon coefficient b = 42.42 1/(W m)
free-carrier coefficient gamma = 752.3 1/(W^2 m)
slope s = G - b = 457.58 1/(W m)
OPTIMUM pump power P* = 304.1 mW
OPTIMUM net gain g* = 64.97 1/m = 2.822 dB/cm
at P*: s P* = 139.15 1/m, carrier loss = 69.57 1/m
carrier density at P* = 6.96e+16 cm^-3
net gain at 0.5 P* = 2.066 dB/cm
net gain at 2.0 P* = -0.200 dB/cm
gain window: 10.24 to 598.0 mW
window from field model: 10.24 to 598.4 mW
THRESHOLD G = 160.1 1/(W m)
pump power at that threshold = 78.2 mW
longest lifetime allowing gain = 30.2 ns
--- neglected effects ---
beating inputs: D = 18 cm^2/s, |dn/dN| = 3.0e-21 cm^3, f = 6.0 GHz
mu = 24.32, rho1 = 8.396e+09 1/s, rho3 = 7.156e+10 1/s
beating adds r = 0.282 of gamma (dimensionless)
with beating: P* = 237.1 mW, g* = 2.156 dB/cm
with beating: threshold G = 175.7 1/(W m)
with beating: longest-lifetime formula does not apply unchanged
uneven carrier density changes signal loss by -0.065 %
absorption as N^1.14: P* = 274.5 mW, g* = 2.863 dB/cm
device length = 2.0 cm
launch P*: pump out = 136.6 mW, signal gain = 4.697 dB
constant P* would give 5.643 dB
best launch = 460 mW, signal gain = 4.927 dB
best launch with beating = 334 mW, signal gain = 3.992 dB
heat inputs: wing 3.0 um long, 80 nm thick, 60 W/(m K)
acoustic inputs: 30 ppm/K, linewidth 12 MHz
heat at P* (upper estimate) = 25.50 W/m, warming = 7.97 K
acoustic shift = 1.43 MHz, drop of G if not retuned = 5.4 %
ALL CHECKS PASSED
```
